# Permutation and Kleinman Symmetry of the Second-Order Susceptibility: verification in Python

```python
"""Second-order response of a molecule in its ground state g.

Result under test (hbar = 1, energies in eV, dipoles in e*angstrom):
beta_ijk(-ws; w1, w2) = 1/2 * sum over the six orders (a, b, c) of the pairs
(i, -ws), (j, w1), (k, w2) of
  sum_nm mu^a_gn (mu^b_nm - delta_nm mu^b_gg) mu^c_mg / ((O_n + w_a)(O_m - w_c))
with n, m excited states, O_n their energies above g, and ws = w1 + w2.
The second-order dipole at ws is the sum of beta*E*E over ordered input pairs.
Without loss, beta is invariant when index-frequency pairs are permuted.
Permuting indices alone (Kleinman symmetry) is guaranteed at zero frequency.
chi = N beta / epsilon_0 for N aligned molecules per volume, no local fields.
"""
from itertools import permutations, product
import numpy as np
from scipy.constants import e as charge, epsilon_0

X, Z = 0, 1


def beta_sos(mu, energy, comps, w1, w2, eta=0.0):
    """Sum over states; each input field grows as exp(eta*t), without relaxation."""
    gaps = energy[1:] - energy[0]
    freqs = (-(w1 + w2) - 2j * eta, w1 + 1j * eta, w2 + 1j * eta)
    total = 0.0
    for a, b, c in permutations(range(3)):
        left = mu[comps[a]][0, 1:] / (gaps + freqs[a])
        right = mu[comps[c]][1:, 0] / (gaps - freqs[c])
        mb = mu[comps[b]]
        middle = mb[1:, 1:] - mb[0, 0] * np.eye(len(gaps))
        total += left @ middle @ right
    return total / 2


def beta_density(mu, energy, comps, w1, w2, eta=0.0):
    """Same response from two successive density-matrix commutators."""
    i, j, k = comps
    bohr = energy[:, None] - energy[None, :]
    rho0 = np.zeros_like(bohr, dtype=complex)
    rho0[0, 0] = 1.0
    total = 0.0
    for first, wf, second in ((j, w1, k), (k, w2, j)):
        comm = mu[first] @ rho0 - rho0 @ mu[first]
        rho1 = -comm / (wf + 1j * eta - bohr)
        comm = mu[second] @ rho1 - rho1 @ mu[second]
        rho2 = -comm / (w1 + w2 + 2j * eta - bohr)
        total += np.trace(mu[i] @ rho2)
    return total / 2


def floquet_dipole(mu, energy, base, drives, harmonic, field, cutoff=12):
    """Dipole Fourier amplitude from the finite-field periodic steady state."""
    blocks, dim = 2 * cutoff + 1, len(energy)
    ham = np.zeros((blocks, dim, blocks, dim), dtype=complex)
    for a in range(blocks):
        ham[a, :, a, :] += np.diag(energy - (a - cutoff) * base)
        for comp, n in drives:
            if a + n < blocks:
                ham[a + n, :, a, :] -= field * mu[comp]
                ham[a, :, a + n, :] -= field * mu[comp]
    vectors = np.linalg.eigh(ham.reshape(blocks * dim, blocks * dim))[1]
    best = np.argmax(np.abs(vectors[cutoff * dim, :]))
    u = vectors[:, best].reshape(blocks, dim)
    return np.array([sum(u[a].conj() @ m @ u[a + harmonic]
                         for a in range(blocks - harmonic)) for m in mu])


def static_beta(mu, energy, comps, step=0.003):
    """Minus half the third field derivative of the ground-state energy."""
    total = 0.0
    for signs in product((-1, 1), repeat=3):
        ham = np.diag(energy).astype(complex)
        for sign, comp in zip(signs, comps):
            ham -= sign * step * mu[comp]
        total += np.prod(signs) * np.linalg.eigvalsh(ham)[0]
    return -0.5 * total / (8 * step**3)


def curvature(mu, energy, comps):
    """Coefficient of the squared frequency attached to the first index."""
    gaps = energy[1:] - energy[0]
    on, om = gaps[:, None], gaps[None, :]
    cross = 1 / (2 * on * om)
    total = 0.0
    for a, b, c in permutations(range(3)):
        mb = mu[comps[b]]
        middle = mb[1:, 1:] - mb[0, 0] * np.eye(len(gaps))
        if a == 0:
            weight = 1 / on**2 + cross
        elif c == 0:
            weight = 1 / om**2 + cross
        else:
            weight = -cross
        total += (mu[comps[a]][0, 1:] @ (middle * weight / (on * om))
                  @ mu[comps[c]][1:, 0])
    return np.real(total / 2)


# Three-level model
levels = np.array([0.0, 3.0, 4.5])
mu_x = np.array([[0, 0, 1.0], [0, 0, 1.2], [1.0, 1.2, 0]], dtype=complex)
mu_z = np.array([[0.5, 1.5, 0], [1.5, 2.5, 0], [0, 0, 1.5]], dtype=complex)
real_model = np.array([mu_x, mu_z])
magnetic_model = real_model.copy()          # time reversal broken by a phase
magnetic_model[X, 1, 2] *= np.exp(0.7j)
magnetic_model[X, 2, 1] *= np.exp(-0.7j)
triples = list(product((X, Z), repeat=3))

# Separate finite-field processes: 2b + 3b -> 5b and 5b - 3b -> 2b
base, field = 0.22, 5e-4
floquet_errors, permutation_errors = [], []
for model in (real_model, magnetic_model):
    sum_resp = np.zeros((2, 2, 2), dtype=complex)
    diff_resp = np.zeros((2, 2, 2), dtype=complex)
    for p1, p2 in product((X, Z), repeat=2):
        sum_resp[:, p1, p2] = floquet_dipole(
            model, levels, base, [(p1, 2), (p2, 3)], 5, field) / (2 * field**2)
        diff_resp[:, p1, p2] = floquet_dipole(
            model, levels, base, [(p1, 5), (p2, 3)], 2, field) / (2 * field**2)
    scale = np.max(np.abs(sum_resp))
    for i, j, k in triples:
        sos_sum = beta_sos(model, levels, (i, j, k), 2 * base, 3 * base)
        sos_diff = beta_sos(model, levels, (i, j, k), 5 * base, -3 * base)
        floquet_errors += [abs(sum_resp[i, j, k] - sos_sum) / scale,
                           abs(diff_resp[i, j, k] - sos_diff) / scale]
        permutation_errors.append(
            abs(sum_resp[i, j, k] - np.conj(diff_resp[j, i, k])) / scale)
    if model is real_model:
        sfg_zxx, sfg_xzx = sum_resp[Z, X, X].real, sum_resp[X, Z, X].real
        dfg_xzx = diff_resp[X, Z, X].real
# Tolerance covers fourth-order response in the finite field.
assert max(floquet_errors) < 2e-4
assert max(permutation_errors) < 2e-4
assert abs(sfg_zxx - sfg_xzx) > 0.02 * abs(sfg_zxx)

# Static limit from energy derivatives, all components, both models
static_error = 0.0
for model in (real_model, magnetic_model):
    for comps in triples:
        static_error = max(static_error, abs(
            static_beta(model, levels, comps)
            - beta_sos(model, levels, comps, 0.0, 0.0)))
assert static_error < 2e-3                  # finite-difference truncation


def shg_pair(model, w):
    return (beta_sos(model, levels, (Z, X, X), w, w),
            beta_sos(model, levels, (X, X, Z), w, w))


# Closed forms of the planar model against the density matrix
w = 1.0
g1, g2 = levels[1], levels[2]
p = (mu_z[0, 1] * mu_x[1, 2] * mu_x[2, 0]).real
q = ((mu_z[2, 2] - mu_z[0, 0]) * abs(mu_x[0, 2])**2).real
zxx_res = p / ((g1 - 2*w) * (g2 - w))
zxx_anti = p / ((g1 + 2*w) * (g2 + w))
zxx_q = q / (g2**2 - w**2)
xxz_p = p / 2 * ((1/(g2 + 2*w) + 1/(g2 - w)) / (g1 + w)
                 + (1/(g2 - 2*w) + 1/(g2 + w)) / (g1 - w))
xxz_q = q / 2 * (1/((g2 - 2*w)*(g2 - w)) + 1/((g2 + w)*(g2 + 2*w)))
zxx, xxz = zxx_res + zxx_anti + zxx_q, xxz_p + xxz_q
assert abs(zxx - beta_density(real_model, levels, (Z, X, X), w, w)) < 1e-10
assert abs(xxz - beta_density(real_model, levels, (X, X, Z), w, w)) < 1e-10
beta_zero = 2 * p / (g1 * g2) + q / g2**2
assert abs(beta_zero - static_beta(real_model, levels, (Z, X, X))) < 2e-3

# Low-frequency law for the Kleinman violation
curv_z = curvature(real_model, levels, (Z, X, X))
curv_x = curvature(real_model, levels, (X, Z, X))


def violation(model, w):
    first, second = shg_pair(model, w)
    return first - second


small = 0.01
law_ratio = (violation(real_model, small)
             / (3 * small**2 * (curv_z - curv_x))).real
real_growth = abs(violation(real_model, 2*small) / violation(real_model, small))
mag_growth = abs(violation(magnetic_model, 2*small)
                 / violation(magnetic_model, small))
assert abs(law_ratio - 1) < 0.01            # next order in frequency
assert abs(real_growth - 4) < 0.04
assert abs(mag_growth - 2) < 0.04
# The expansion also holds for two different input frequencies.
u1, u2 = 0.01, 0.017
shift = beta_sos(real_model, levels, (Z, X, X), u1, u2).real - beta_zero
expected = curv_z * (u1 + u2)**2 + curv_x * (u1**2 + u2**2)
assert abs(shift / expected - 1) < 0.01


# Lossless molecule in fields growing as exp(eta*t): second-harmonic process
# against its exchanged difference process
def loss_mismatch(w, eta):
    forward = beta_density(real_model, levels, (Z, X, X), w, w, eta)
    exchanged = beta_density(real_model, levels, (X, Z, X), 2*w, -w, eta)
    assert abs(forward / beta_sos(real_model, levels, (Z, X, X), w, w, eta)
               - 1) < 1e-9
    assert abs(exchanged / beta_sos(real_model, levels, (X, Z, X), 2*w, -w, eta)
               - 1) < 1e-9
    return abs(forward - np.conj(exchanged)) / abs(forward)


loss_growth = loss_mismatch(1.0, 0.01) / loss_mismatch(1.0, 0.005)
assert abs(loss_growth - 2) < 0.02
resonant_limit = loss_mismatch(1.5, 0.001)
assert abs(resonant_limit - 3) < 0.03

# Dispersive system that keeps Kleinman symmetry to first order in strength:
# isotropic oscillator with weak potential strength*x*x*y, in oscillator units
size, strength, w_osc = 8, 2e-4, 0.3
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
q_one = (lower + lower.T) / np.sqrt(2)
number, unit = np.diag(np.arange(size) + 0.5), np.eye(size)
pos_x, pos_y = np.kron(q_one, unit), np.kron(unit, q_one)
ham_osc = (np.kron(number, unit) + np.kron(unit, number)
           + strength * pos_x @ pos_x @ pos_y)
osc_levels, osc_states = np.linalg.eigh(ham_osc)
osc_mu = np.array([osc_states.T @ m @ osc_states for m in (pos_x, pos_y)])
osc_yxx = beta_sos(osc_mu, osc_levels, (1, 0, 0), w_osc, w_osc).real
osc_xxy = beta_sos(osc_mu, osc_levels, (0, 0, 1), w_osc, w_osc).real
osc_static = beta_sos(osc_mu, osc_levels, (1, 0, 0), 0.0, 0.0).real
osc_formula = -strength / ((1 - 4*w_osc**2) * (1 - w_osc**2)**2)
assert abs(osc_yxx / osc_formula - 1) < 1e-4
assert abs(osc_xxy / osc_formula - 1) < 1e-4
assert osc_yxx / osc_static > 1.5

# Worked numbers
density = 1e26
to_chi = density * charge * 1e-30 / epsilon_0 * 1e12
print("beta unit: e A^3/V^2 (A = angstrom)")
print(f"Level energies: {levels[0]:.1f}, {g1:.1f}, {g2:.1f} eV")
print(f"mu^z_g1, mu^x_g2, mu^x_12: {mu_z[0,1].real:.1f}, "
      f"{mu_x[0,2].real:.1f}, {mu_x[1,2].real:.1f} e A")
print(f"mu^z_gg, mu^z_11, mu^z_22: {mu_z[0,0].real:.1f}, "
      f"{mu_z[1,1].real:.1f}, {mu_z[2,2].real:.1f} e A")
print(f"p, q: {p:.3f}, {q:.3f} (e A)^3")
print(f"Static beta_zxx = beta_xxz: {beta_zero:.5f}")
print(f"SHG photon energy: {w:.1f} eV")
print(f"zxx resonant p term: {zxx_res:.5f}")
print(f"zxx antiresonant p term: {zxx_anti:.5f}")
print(f"zxx q term: {zxx_q:.5f}")
print(f"xxz p part, q part: {xxz_p:.5f}, {xxz_q:.5f}")
print(f"SHG beta_zxx, beta_xxz: {zxx:.5f}, {xxz:.5f}")
print(f"SHG ratio zxx/xxz: {zxx/xxz:.4f}")
print(f"Number density: {density:.1e} m^-3")
print(f"Static chi_zxx: {beta_zero*to_chi:.4f} pm/V")
print(f"SHG chi_zxx, chi_xxz: {zxx*to_chi:.4f}, {xxz*to_chi:.4f} pm/V")
print(f"A_z, A_x: {curv_z:.6f}, {curv_x:.6f} e A^3/(V^2 eV^2)")
print("SHG scan: photon eV, zxx, xxz, (zxx-xxz)/xxz %, leading law/static beta %")
for energy_photon in (0.05, 0.1, 0.2, 0.5, 1.0):
    first, second = (value.real for value in shg_pair(real_model, energy_photon))
    leading = 300 * energy_photon**2 * (curv_z - curv_x) / beta_zero
    print(f"  {energy_photon:.2f}  {first:.6f}  {second:.6f}  "
          f"{100*(first/second-1):.3f}  {leading:.3f}")
print(f"Violation growth on doubling w, real dipoles: {real_growth:.4f}")
print(f"Same, time reversal broken: {mag_growth:.4f}")
print(f"Floquet inputs, output: {2*base:.2f}, {3*base:.2f}, {5*base:.2f} eV")
print(f"Floquet field amplitude: {field:.1e} V/A")
print(f"Floquet sum-frequency zxx: {sfg_zxx:.5f}")
print(f"Floquet exchanged difference-frequency xzx: {dfg_xzx:.5f}")
print(f"Floquet sum-frequency xzx (indices only): {sfg_xzx:.5f}")
print(f"Largest relative Floquet-SOS error: {max(floquet_errors):.1e}")
print(f"Largest relative permutation error: {max(permutation_errors):.1e}")
print(f"Growing-field mismatch, w=1.0 eV, eta=0.05 eV: {loss_mismatch(1.0, 0.05):.4f}")
print(f"Growing-field mismatch, w=1.5 eV, eta=0.05 eV: {loss_mismatch(1.5, 0.05):.4f}")
print(f"Growing-field mismatch, w=1.5 eV, eta=0.001 eV: {resonant_limit:.4f}")
print(f"Off-resonance mismatch growth on doubling eta: {loss_growth:.4f}")
print(f"Oscillator strength lambda, frequency: {strength:.1e}, {w_osc:.1f} "
      "(oscillator units)")
print(f"Oscillator yxx/static, xxy/static: {osc_yxx/osc_static:.5f}, "
      f"{osc_xxy/osc_static:.5f}")
print("finished without a failed check")
```

Running it gives:

```
beta unit: e A^3/V^2 (A = angstrom)
Level energies: 0.0, 3.0, 4.5 eV
mu^z_g1, mu^x_g2, mu^x_12: 1.5, 1.0, 1.2 e A
mu^z_gg, mu^z_11, mu^z_22: 0.5, 2.5, 1.5 e A
p, q: 1.800, 1.000 (e A)^3
Static beta_zxx = beta_xxz: 0.31605
SHG photon energy: 1.0 eV
zxx resonant p term: 0.51429
zxx antiresonant p term: 0.06545
zxx q term: 0.05195
xxz p part, q part: 0.36072, 0.07113
SHG beta_zxx, beta_xxz: 0.63169, 0.43185
SHG ratio zxx/xxz: 1.4628
Number density: 1.0e+26 m^-3
Static chi_zxx: 0.5719 pm/V
SHG chi_zxx, chi_xxz: 1.1430, 0.7814 pm/V
A_z, A_x: 0.038287, 0.010242 e A^3/(V^2 eV^2)
SHG scan: photon eV, zxx, xxz, (zxx-xxz)/xxz %, leading law/static beta %
  0.05  0.316484  0.316273  0.067  0.067
  0.10  0.317794  0.316946  0.267  0.266
  0.20  0.323123  0.319663  1.082  1.065
  0.50  0.365000  0.339792  7.419  6.655
  1.00  0.631688  0.431848  46.276  26.620
Violation growth on doubling w, real dipoles: 4.0008
Same, time reversal broken: 2.0003
Floquet inputs, output: 0.44, 0.66, 1.10 eV
Floquet field amplitude: 5.0e-04 V/A
Floquet sum-frequency zxx: 0.37723
Floquet exchanged difference-frequency xzx: 0.37723
Floquet sum-frequency xzx (indices only): 0.34198
Largest relative Floquet-SOS error: 1.2e-06
Largest relative permutation error: 4.1e-07
Growing-field mismatch, w=1.0 eV, eta=0.05 eV: 0.1355
Growing-field mismatch, w=1.5 eV, eta=0.05 eV: 2.9994
Growing-field mismatch, w=1.5 eV, eta=0.001 eV: 3.0000
Off-resonance mismatch growth on doubling eta: 1.9999
Oscillator strength lambda, frequency: 2.0e-04, 0.3 (oscillator units)
Oscillator yxx/static, xxy/static: 1.88685, 1.88685
finished without a failed check
```
